# Charge transfer across a van der Waals gap: limits and scaling

## The balance

**Student:** Put a SnSe₂ layer next to a WSe₂ layer, with the WSe₂ valence edge above the SnSe₂ conduction edge by $\Delta$. Electrons spill over. Why do the densities of states not settle how many?

**Lecturer:** Because the spilled charge moves the band edges. Take a model pair: one parabolic, isotropic conduction band in SnSe₂ and one such valence band in WSe₂, all other bands out of reach, no doping and no gate. The electron density $n$ in one layer then equals the hole density in the other. Let the charges sit in two sheets a distance $d$ apart, in a medium of relative permittivity $\varepsilon$. The overlap $\Delta$ is the one before transfer and includes any interface dipole present at $n=0$. Negative $\Delta$ means a staggered alignment.

With $e>0$, the field between the sheets is $en/(\varepsilon\varepsilon_0)$. It raises electron energies in the negative SnSe₂ layer relative to WSe₂, so the overlap shrinks to $\Delta-n/C$, where

$$C=\frac{\varepsilon\varepsilon_0}{e^2d}.$$

In equilibrium one Fermi level serves both layers. Its height $\mu_c$ above the conduction edge and its depth $\mu_v$ below the valence edge add up to the remaining overlap:

$$\mu_c+\mu_v=\Delta-\frac nC .$$

At $T=0$ a two-dimensional parabolic band has $\mu=n/D$ with $D=gm/(2\pi\hbar^2)$, where $g$ counts spin and valleys together. Hence, for $\Delta>0$,

$$n_0=\frac{\Delta}{1/C+1/D_c+1/D_v},$$

and $n_0=0$ for $\Delta\le 0$.

## What dimensions fix

**Student:** Could dimensional analysis have told us that without the algebra?

**Lecturer:** Part of it. At $T=0$ the quantities are $n,\Delta,C,D_c,D_v$, built from two units, energy and inverse area. Three groups remain: $n/(C\Delta)$, $C/D_c$ and $C/D_v$. So $n_0$ is proportional to $\Delta$, and no crossover can occur in $\Delta$. The algebra supplies the function of the other two groups.

Those groups are ratios of lengths. With the effective Bohr radius $a_i=4\pi\varepsilon\varepsilon_0\hbar^2/(m_ie^2)$, define $\ell_i=a_i/(2g_i)$. Then $1/D_i=e^2\ell_i/(\varepsilon\varepsilon_0)$, and

$$n_0=\frac{\varepsilon\varepsilon_0\,\Delta}{e^2(d+\ell)},\qquad \ell=\ell_c+\ell_v .$$

Each quantum capacitance acts as extra gap width.

**Student:** Then how large is that extra width here?

**Lecturer:** For $d$ I assume half the $c$ axis of 2H WSe₂, whose cell holds two layers. The compiled value is $c=$ 12.96 Å at 300 K (listed by arXiv:1605.07067), so $d=$ 6.48 Å. The other parameters are assumed: $\varepsilon=$ 4, $m_c=$ 0.4 $m_e$, $m_v=$ 0.5 $m_e$, $g_c=$ 6, $g_v=$ 2. They give $\ell_c=$ 0.441 Å and $\ell_v=$ 1.06 Å, together $\ell=$ 1.50 Å. The gap is the larger part, so the model pair lies on the electrostatic side.

## Limits at zero temperature

**Student:** "On the electrostatic side" needs a boundary. Where is it, and what is the first correction on each side?

**Lecturer:** Expand $1/(d+\ell)$ both ways:

$$d\gg\ell:\quad n_0\simeq\frac{\varepsilon\varepsilon_0\Delta}{e^2d}\left(1-\frac{\ell}{d}\right),$$

$$d\ll\ell:\quad n_0\simeq\frac{D_cD_v}{D_c+D_v}\,\Delta\left(1-\frac d\ell\right).$$

The two leading terms are equal at $d=\ell$, where the true $n_0$ is half of either.

**Student:** If I raise $\varepsilon$ instead, do I get more charge without bound?

**Lecturer:** No. Since $\ell\propto\varepsilon$, small $\varepsilon$ gives $n_0\propto\varepsilon$ with a relative correction $-\ell/d$, also proportional to $\varepsilon$. Large $\varepsilon$ gives the second limit, which no longer contains $\varepsilon$ at leading order; its correction falls as $1/\varepsilon$. With the other parameters held, the crossover is at $\varepsilon=$ 17.3.

**Student:** And the masses?

**Lecturer:** Vary $m_c$ alone, so that $\ell_c\propto1/m_c$ competes with $d+\ell_v$:

$$m_c\text{ small}:\quad n_0\simeq D_c\Delta\left(1-\frac{d+\ell_v}{\ell_c}\right),$$

$$m_c\text{ large}:\quad n_0\simeq\frac{\varepsilon\varepsilon_0\Delta}{e^2(d+\ell_v)}\left(1-\frac{\ell_c}{d+\ell_v}\right).$$

The crossover $\ell_c=d+\ell_v$ falls at $m_c=$ 0.0234 $m_e$. The degeneracy $g_c$ enters through the same product $g_cm_c$. Exchanging the labels $c$ and $v$ gives the limits in $m_v$.

**Student:** Can the transfer close the overlap that drives it?

**Lecturer:** Not at $T=0$. The remaining overlap is $\Delta-n_0/C=\Delta\,\ell/(d+\ell)$, which is positive whenever $\Delta$ is.

## Temperature

**Student:** But this pair is *near*-broken. Your formula gives zero charge at $\Delta=0$, and I do not believe that at room temperature.

**Lecturer:** Rightly so. At temperature $T$ the Fermi integral gives $n=D\,kT\ln(1+e^{\mu/kT})$, hence $\mu=kT\ln(e^{n/(DkT)}-1)$. Temperature adds one group. Write

$$\nu=\frac{n}{CkT},\qquad \delta=\frac{\Delta}{kT},\qquad \lambda_i=\frac{C}{D_i}=\frac{\ell_i}{d}.$$

The balance becomes

$$\delta=\nu+\ln\left[(e^{\lambda_c\nu}-1)(e^{\lambda_v\nu}-1)\right].$$

The right side rises steadily with $\nu$, so there is one solution for each $\delta$. At $\Delta=0$, $\nu$ depends on $\lambda_c$ and $\lambda_v$ alone, and $n$ is proportional to $T$ if the other parameters do not vary with it.

**Student:** Surely the cold formula is safe once $\Delta$ exceeds $kT$?

**Lecturer:** The condition is stricter. Write $\ln(e^x-1)=x+\ln(1-e^{-x})$ and expand for $x\gg1$. With $\nu_0=n_0/(CkT)$,

$$\nu\simeq\nu_0+\frac{e^{-\lambda_c\nu_0}+e^{-\lambda_v\nu_0}}{1+\lambda_c+\lambda_v}.$$

This needs both $\lambda_i\nu_0\gg1$. Since $\lambda_i\nu_0=\delta\,\ell_i/(d+\ell)$, the crossover for each layer is

$$\Delta_i=kT\,\frac{d+\ell}{\ell_i}.$$

At 300 K this is 0.195 eV for the hole layer and 0.468 eV for the electron layer. Equivalently, at an assumed overlap of 0.1 eV the electron layer crosses over at 64.1 K.

**Student:** What about the hot side, at fixed $\Delta$?

**Lecturer:** For $|\Delta|\ll kT$ expand about $\delta=0$. Let $\nu_*$ be the solution there:

$$n\simeq C(\nu_*kT+\chi\Delta),$$

$$\frac1\chi=1+\frac{\lambda_c}{1-e^{-\lambda_c\nu_*}}+\frac{\lambda_v}{1-e^{-\lambda_v\nu_*}}.$$

The model pair has $\nu_*=$ 2.43 and $\chi=$ 0.514.

## The staggered side

**Student:** For negative $\Delta$ I expect a plain activated law. Does it last until the gap closes?

**Lecturer:** Let us see. For $\lambda_i\nu\ll1$ use $\ln(e^x-1)\simeq\ln x+x/2$, whose next term is $x^2/24$. With $s=1+(\lambda_c+\lambda_v)/2$ the balance reads

$$\delta\simeq s\nu+2\ln\left(\nu\sqrt{\lambda_c\lambda_v}\right),$$

which the Lambert function $W$, defined by $We^W=z$, solves:

$$n\simeq\frac{2CkT}{s}\,W(z),\qquad z=\frac{s\,e^{\Delta/2kT}}{2\sqrt{\lambda_c\lambda_v}} .$$

For $z\ll1$, $W\simeq z-z^2$ gives the activated law with its first correction:

$$n\simeq n_B\left(1-\frac{s\,n_B}{2CkT}\right),\qquad n_B=\sqrt{D_cD_v}\,kT\,e^{\Delta/2kT}.$$

For $z\gg1$, while $\lambda_i\nu\ll1$ still holds, $W\simeq\ln z-\ln\ln z$. The exponential has turned into a nearly linear rise with $\Delta$. Put the crossover at $W=1$, that is $z=\mathrm e$, with $\mathrm e$ the base of natural logarithms:

$$\Delta_\times=2kT\left[1+\ln\frac{2\sqrt{\lambda_c\lambda_v}}{s}\right].$$

Here $\Delta_\times=$ −0.0344 eV. It is negative, so the activated law bends over before the gap closes.

## Numbers for the pair

**Student:** Then show me both temperatures side by side.

**Lecturer:** The overlaps are assumed, and the densities are the model's.

| $\Delta$ (eV) | $n_0$ at $T=0$ (cm⁻²) | $n$ at 300 K, full balance (cm⁻²) | $n$ at 300 K, Lambert form (cm⁻²) |
|---:|---:|---:|---:|
| −0.3 | 0 | 2.49 × 10¹⁰ | 2.49 × 10¹⁰ |
| −0.1 | 0 | 7.51 × 10¹¹ | 7.52 × 10¹¹ |
| 0 | 0 | 2.15 × 10¹² | 2.15 × 10¹² |
| 0.1 | 2.77 × 10¹² | 4.14 × 10¹² | 4.16 × 10¹² |
| 0.3 | 8.31 × 10¹² | 8.96 × 10¹² | 9.05 × 10¹² |

The last two columns agree within 2 percent in every row.

**Student:** Is the row at 0.1 eV a lot of charge per cell?

**Lecturer:** With the compiled in-plane constant $a=$ 3.282 Å of 2H WSe₂ (same listing, 300 K), a hexagonal cell has area $\sqrt3a^2/2$. At 300 K that row puts 0.00387 holes in each WSe₂ cell.

**Student:** You showed that transfer cannot close the overlap at $T=0$. Does that survive heating?

**Lecturer:** It does not. In the same row the remaining overlap $\Delta-n/C$ is −0.0215 eV: the pair starts broken and ends staggered. The edges line up when $(e^{\lambda_c\nu}-1)(e^{\lambda_v\nu}-1)=1$, which at 300 K requires $\Delta=$ 0.165 eV. Above that value the bands still overlap after the transfer.

## The contrast with graphene

**Student:** Would graphene on a metal follow the same scaling?

**Lecturer:** The balance is the same, but the groups differ. Take $T=0$, a vacuum gap $d_G$, a metal whose own Fermi level shift is neglected, and linear bands of velocity $v$ with fourfold degeneracy. Then $n=E_F^2/(\pi\hbar^2v^2)$, where $E_F$ is the distance of the Fermi level from the band crossing. The drive is $|\Delta W|$, with $\Delta W=W_M-\Pi-W_G$. Here $W_M$ and $W_G$ are the separate work functions, and $\Pi$ is the amount by which the push-back dipole lowers that of the metal. Thus

$$E_F+bE_F^2=|\Delta W|,\qquad b=\frac{e^2d_G}{\varepsilon_0\pi\hbar^2v^2},$$

$$E_F=\frac{\sqrt{1+4b|\Delta W|}-1}{2b}.$$

Now $b|\Delta W|$ is dimensionless, so the drive itself has a crossover:

$$b|\Delta W|\ll1:\quad E_F\simeq|\Delta W|-b|\Delta W|^2,$$

$$b|\Delta W|\gg1:\quad E_F\simeq\sqrt{\frac{|\Delta W|}{b}}-\frac1{2b}.$$

The density accordingly starts as $|\Delta W|^2$ and becomes linear, tending to $\varepsilon_0|\Delta W|/(e^2d_G)$.

**Student:** Where do the two shares of the drive become equal?

**Lecturer:** At $E_F=1/b$, hence $|\Delta W|=2/b$. For assumed $v=$ 10⁶ m/s and $d_G=$ 0.3 nm this is 0.501 eV. An assumed drive of 0.2 eV then gives $E_F=$ 0.131 eV. Because $b\propto d_G/v^2$, a wider gap or a slower band lowers the crossover drive. In the parabolic pair at $T=0$, changing the drive leaves the shares as they are.